**Static hyperpolarizability of a threefold molecule from a ground state and a degenerate pair**

The program examines \(\beta_{xxx}=6\mu^2m/\Delta^2=-\beta_{xyy}\), where \(\mu\) is the ground-to-pair transition moment, \(m=\langle+|\mu_x|-\rangle\) is the moment within the pair, and \(\Delta\) is the excitation energy. It obtains \(\beta\) from third field derivatives of the lowest eigenvalue of a four-state charge-transfer model and asserts agreement with the formula for three parameter sets. The general third-order sum over states is compared with energy derivatives for a random system without symmetry. A count of the dipole constants allowed by symmetry gives two for a threefold axis and one for four-, five- and sixfold axes. The program also asserts that \(\beta\) vanishes when \(\langle+|\boldsymbol\mu|-\rangle\) is deleted, and that the permanent-dipole share of \(\beta_{xxx}\) in a turned real basis follows \(\cos^22\varphi\). For the worked example the output shows \(\beta_{xxx}=2.66667\) e³ Å³/eV², both from the formula and from the energy derivatives. The ratio to the value for a single dipolar arm is 0.6285 at a coupling of 1 eV and 0.7499 at 0.01 eV, close to the additive value of three quarters.

## Program and output

```python
"""
Static first hyperpolarizability beta of a planar threefold molecule.

Result under test: for a ground state g and one degenerate pair (x, y) at
excitation energy gap,
    beta_xxx = 6 mu^2 m / gap^2,  beta_xyy = -beta_xxx,  others zero,
with mu = <g|mu_x|x> and m = <x|mu_x|x> = <+|mu_x|->, where
|+-> = (|x> +- i|y>)/sqrt(2) have no permanent in-plane dipole.
Convention: E(F) = E0 - p.F - alpha F^2/2 - beta F^3/6.

Model: neutral state (energy 0) and three charge-transfer states (energy
delta, coupling -t to the neutral one), each with dipole e*R along its arm.
Units: eV, angstrom, e = 1; fields in V/angstrom; beta in e^3 A^3/eV^2.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants

mp.mp.dps = 40


def beta_from_energy(h0, dip):
    """(xxx, xxy, xyy, yyy) from third field derivatives of the lowest level."""
    size = len(h0)
    step = mp.mpf(10) ** (-6)
    rows, values = [], []
    for angle in np.radians([0.0, 40.0, 80.0, 130.0]):
        c, s = float(np.cos(angle)), float(np.sin(angle))
        along = c * dip[0] + s * dip[1]

        def lowest(field):
            mat = mp.matrix(size, size)
            for i in range(size):
                for j in range(size):
                    mat[i, j] = (mp.mpf(float(h0[i, j]))
                                 - field * mp.mpf(float(along[i, j])))
            return min(mp.eigsy(mat, eigvals_only=True))

        third = (lowest(2 * step) - 2 * lowest(step)
                 + 2 * lowest(-step) - lowest(-2 * step)) / (2 * step ** 3)
        values.append(float(-third))
        rows.append([c ** 3, 3 * c * c * s, 3 * c * s * s, s ** 3])
    return np.linalg.solve(np.array(rows), np.array(values))


def beta_sum(gaps, dip):
    """Sum over states; state 0 is the ground state, gaps are the others."""
    out = []
    for comp in [(0, 0, 0), (0, 0, 1), (0, 1, 1), (1, 1, 1)]:
        total = 0.0
        for i, j, k in itertools.permutations(comp):
            middle = dip[j][1:, 1:] - dip[j][0, 0] * np.eye(len(gaps))
            total += (dip[i][0, 1:] / gaps) @ middle @ (dip[k][1:, 0] / gaps)
        out.append(total)
    out = np.array(out)
    assert np.max(np.abs(np.imag(out))) < 1e-10
    return np.real(out)


def octupole_model(delta, t, R):
    h0 = np.diag([0.0, delta, delta, delta])
    h0[0, 1:] = h0[1:, 0] = -t
    arms = 2 * np.pi * np.arange(3) / 3
    dip = [np.diag(np.r_[0.0, R * np.cos(arms)]),
           np.diag(np.r_[0.0, R * np.sin(arms)])]
    return h0, dip


def analyse(h0, dip):
    """Ground state, pair (fixed by the dipole acting on g), upper state."""
    energy, vec = np.linalg.eigh(h0)
    assert abs(energy[1] - energy[2]) < 1e-10
    g, upper = vec[:, 0], vec[:, 3]
    proj = vec[:, 1:3] @ vec[:, 1:3].T
    px, py = proj @ dip[0] @ g, proj @ dip[1] @ g
    mu = np.linalg.norm(px)
    assert abs(np.linalg.norm(py) - mu) < 1e-10 and abs(px @ py) < 1e-10
    states = np.column_stack([g, px / mu, py / mu])
    return energy, states, upper, mu


def without_transition(dip):
    """Delete the dipole elements between the two excited states."""
    cut = [d.copy() for d in dip]
    for d in cut:
        d[1, 2] = d[2, 1] = 0
    return cut


def transform(dip, basis):
    return [basis.conj().T @ d @ basis for d in dip]


# General third-order sum against energy derivatives, without any symmetry
rng = np.random.default_rng(4)
generic_energy = np.array([0.0, 1.5, 2.2, 3.1])
generic_dip = []
for _ in range(2):
    a = rng.normal(size=(4, 4))
    generic_dip.append((a + a.T) / 2)
generic_fd = beta_from_energy(np.diag(generic_energy), generic_dip)
generic_sos = beta_sum(generic_energy[1:], generic_dip)
assert np.allclose(generic_fd, generic_sos, rtol=1e-7, atol=1e-7)


# Number of free dipole constants allowed by an n-fold axis and a mirror
def symmetry_residual(pair_of_matrices, n):
    th = 2 * np.pi / n
    rotation = np.array([[np.cos(th), -np.sin(th)], [np.sin(th), np.cos(th)]])
    res = []
    for op in (rotation, np.diag([1.0, -1.0])):
        u = np.eye(3)
        u[1:, 1:] = op
        for i in range(2):
            rotated = sum(op[i, j] * pair_of_matrices[j] for j in range(2))
            res.append((u.T @ pair_of_matrices[i] @ u - rotated).ravel())
    return np.concatenate(res)


def free_constants(n):
    columns = []
    for which in range(2):
        for i in range(3):
            for j in range(i, 3):
                trial = [np.zeros((3, 3)), np.zeros((3, 3))]
                trial[which][i, j] = trial[which][j, i] = 1.0
                columns.append(symmetry_residual(trial, n))
    return 12 - np.linalg.matrix_rank(np.array(columns).T, tol=1e-9)


def symmetric_form(mu, m):
    return [np.array([[0, mu, 0], [mu, m, 0], [0, 0, -m]], float),
            np.array([[0, 0, mu], [0, 0, -m], [mu, -m, 0]], float)]


counts = {n: free_constants(n) for n in (3, 4, 5, 6)}
assert counts == {3: 2, 4: 1, 5: 1, 6: 1}
for constants in [(1, 0), (0, 1)]:
    assert np.max(np.abs(symmetry_residual(symmetric_form(*constants), 3))) < 1e-12
assert np.max(np.abs(symmetry_residual(symmetric_form(0, 1), 4))) > 0.1

# Octupolar formula and closed model formulas for several parameter sets
for delta_i, t_i, R_i in [(2.0, 1.0, 4.0), (1.3, 0.4, 3.0), (-0.7, 0.6, 5.0)]:
    h_i, d_i = octupole_model(delta_i, t_i, R_i)
    e_i, s_i, _, mu_i = analyse(h_i, d_i)
    m_i = s_i[:, 1] @ d_i[0] @ s_i[:, 1]
    gap_i = e_i[1] - e_i[0]
    b_i = 6 * mu_i ** 2 * m_i / gap_i ** 2
    fd_i = beta_from_energy(h_i, d_i)
    assert np.allclose(fd_i, [b_i, 0, -b_i, 0], rtol=1e-7, atol=1e-7 * abs(b_i))
    w_i = 0.5 * (1 - delta_i / np.sqrt(delta_i ** 2 + 12 * t_i ** 2))
    gap_formula = delta_i / 2 + np.sqrt(delta_i ** 2 / 4 + 3 * t_i ** 2)
    assert abs(gap_formula - gap_i) < 1e-10
    assert abs(w_i - (1 - s_i[0, 0] ** 2)) < 1e-10
    assert abs(mu_i ** 2 - w_i * R_i ** 2 / 2) < 1e-10
    assert abs(m_i - R_i / 2) < 1e-10
    assert abs(1.5 * w_i * R_i ** 3 / gap_formula ** 2 / fd_i[0] - 1) < 1e-7

# Worked example
delta, t, R = 2.0, 1.0, 4.0
h0, dip = octupole_model(delta, t, R)
energy, states, upper, mu = analyse(h0, dip)
gap = energy[1] - energy[0]
weight = 1 - states[0, 0] ** 2
real_dip = transform(dip, states)
m = real_dip[0][1, 1]
assert np.allclose(real_dip, symmetric_form(mu, m), atol=1e-10)
beta_fd = beta_from_energy(h0, dip)
beta_formula = 6 * mu ** 2 * m / gap ** 2
gaps = np.array([gap, gap])

# The upper symmetric state: coupled to the pair, but not to g
g_upper = max(abs(states[:, 0] @ d @ upper) for d in dip)
pair_upper = abs(states[:, 1] @ dip[0] @ upper)
assert g_upper < 1e-10 and pair_upper > 0.1

# Rotation-adapted basis
circ = np.eye(3, dtype=complex)
circ[1:, 1:] = np.array([[1, 1], [1j, -1j]]) / np.sqrt(2)
circ_dip = transform(real_dip, circ)
permanent = max(abs(d[k, k]) for d in circ_dip for k in range(3))
assert permanent < 1e-10
assert abs(circ_dip[0][1, 2] - m) < 1e-10
assert abs(circ_dip[1][1, 2] - 1j * m) < 1e-10
beta_circ = beta_sum(gaps, circ_dip)
beta_cut = beta_sum(gaps, without_transition(circ_dip))
assert np.allclose(beta_circ, beta_fd, atol=1e-6)
assert np.max(np.abs(beta_cut)) < 1e-10

# Share of permanent dipoles when the real pair is turned by an angle
shares = []
for degrees in (0.0, 22.5, 45.0):
    phi = np.radians(degrees)
    turn = np.eye(3)
    turn[1:, 1:] = [[np.cos(phi), -np.sin(phi)], [np.sin(phi), np.cos(phi)]]
    turned = transform(real_dip, turn)
    assert np.allclose(beta_sum(gaps, turned), beta_fd, atol=1e-6)
    state_dipole = np.array([turned[0][1, 1], turned[1][1, 1]])
    assert np.allclose(state_dipole, m * np.array([np.cos(2 * phi), -np.sin(2 * phi)]))
    share = beta_sum(gaps, without_transition(turned))[0] / beta_fd[0]
    assert abs(share - np.cos(2 * phi) ** 2) < 1e-6
    shares.append((degrees, state_dipole, share))
share_xyy = beta_sum(gaps, without_transition(real_dip))[2] / beta_fd[2]
assert abs(share_xyy - 1 / 3) < 1e-6

# Tensor invariants from the energy-derivative components
vector_part = np.array([beta_fd[0] + beta_fd[2], beta_fd[1] + beta_fd[3]])
norm = np.sqrt(beta_fd[0]**2 + 3*beta_fd[1]**2 + 3*beta_fd[2]**2 + beta_fd[3]**2)
assert np.max(np.abs(vector_part)) < 1e-6
assert abs(norm / abs(beta_fd[0]) - 2) < 1e-6


# Quadratic induced dipole at a finite field
def ground_dipole(fx, fy):
    v = np.linalg.eigh(h0 - fx * dip[0] - fy * dip[1])[1][:, 0]
    return np.array([v @ dip[0] @ v, v @ dip[1] @ v])


field = 0.01
even_x = (ground_dipole(field, 0) + ground_dipole(-field, 0)) / 2
even_y = (ground_dipole(0, field) + ground_dipole(0, -field)) / 2
quadratic = 0.5 * beta_formula * field ** 2
assert abs(even_x[0] / quadratic - 1) < 1e-2   # next even order is ~ field^4
assert abs(even_y[0] / quadratic + 1) < 1e-2
assert abs(even_x[1]) < 1e-10 and abs(even_y[1]) < 1e-10


# One dipolar arm: the ordinary two-level case
def one_arm(delta, t, R):
    h = np.array([[0.0, -t], [-t, delta]])
    d = [np.diag([0.0, R]), np.zeros((2, 2))]
    e, v = np.linalg.eigh(h)
    d_eig = v.T @ d[0] @ v
    diff = d_eig[1, 1] - d_eig[0, 0]
    formula = 6 * d_eig[0, 1] ** 2 * diff / (e[1] - e[0]) ** 2
    numeric = beta_from_energy(h, d)[0]
    assert abs(formula / numeric - 1) < 1e-7
    return e[1] - e[0], abs(d_eig[0, 1]), diff, numeric


arm_gap, arm_mu, arm_diff, arm_beta = one_arm(delta, t, R)
weak_t = 0.01
weak_octupole = beta_from_energy(*octupole_model(delta, weak_t, R))[0]
weak_ratio = weak_octupole / one_arm(delta, weak_t, R)[3]
assert abs(weak_ratio - 0.75) < 1e-3

hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
to_au = hartree ** 2 / bohr ** 3

unit = "e^3 A^3/eV^2"
print(f"charge-transfer energy delta = {delta:.2f} eV")
print(f"coupling t = {t:.2f} eV")
print(f"arm length R = {R:.2f} A")
print(f"ground-state energy = {energy[0]:.4f} eV")
print(f"pair energy = {energy[1]:.4f} eV")
print(f"upper symmetric state energy = {energy[3]:.4f} eV")
print(f"excitation energy of pair = {gap:.4f} eV")
print(f"charge-transfer weight in g = {weight:.4f}")
print(f"ground-to-pair moment mu = {mu:.4f} e A")
print(f"moment within pair m = {m:.4f} e A")
print(f"<+|mu_x|-> = {circ_dip[0][1, 2].real:.4f} e A")
print(f"largest permanent dipole, g,+,- = {permanent:.1e} e A")
print(f"moment g to upper state = {g_upper:.1e} e A")
print(f"moment pair to upper state = {pair_upper:.4f} e A")
print(f"beta_xxx, formula = {beta_formula:.5f} {unit}")
for name, value in zip(("xxx", "xxy", "xyy", "yyy"), beta_fd):
    print(f"beta_{name}, energy derivative = {value + 0.0:.5f} {unit}")
print(f"beta_xxx in atomic units = {beta_formula * to_au:.0f} a.u.")
print(f"tensor norm = {norm:.5f} {unit}")
print(f"largest vector part = {np.max(np.abs(vector_part)):.1e} {unit}")
print(f"largest beta without <+|mu|-> = {np.max(np.abs(beta_cut)):.1e} {unit}")
for degrees, sd, share in shares:
    print(f"pair turned {degrees:.1f} deg: first-state dipole "
          f"({sd[0]:.3f}, {sd[1]:.3f}) e A")
    print(f"  permanent-dipole share of beta_xxx = {abs(share):.4f}")
print(f"permanent-dipole share of beta_xyy, 0 deg = {share_xyy:.4f}")
for n, count in counts.items():
    print(f"free dipole constants, {n}-fold axis = {count}")
print(f"test field = {field:.3f} V/A")
print(f"beta F^2/2 = {quadratic:.4e} e A")
print(f"even x-dipole, field along x = {even_x[0]:.4e} e A")
print(f"even x-dipole, field along y = {even_y[0]:.4e} e A")
print(f"one arm: excitation energy = {arm_gap:.4f} eV")
print(f"one arm: transition moment = {arm_mu:.4f} e A")
print(f"one arm: dipole difference = {arm_diff:.4f} e A")
print(f"one arm: beta = {arm_beta:.4f} {unit}")
print(f"octupole/one-arm beta ratio, t = {t:.2f} eV: {beta_fd[0] / arm_beta:.4f}")
print(f"octupole/one-arm beta ratio, t = {weak_t:.2f} eV: {weak_ratio:.4f}")
print("success")
```

It prints:

```
charge-transfer energy delta = 2.00 eV
coupling t = 1.00 eV
arm length R = 4.00 A
ground-state energy = -1.0000 eV
pair energy = 2.0000 eV
upper symmetric state energy = 3.0000 eV
excitation energy of pair = 3.0000 eV
charge-transfer weight in g = 0.2500
ground-to-pair moment mu = 1.4142 e A
moment within pair m = 2.0000 e A
<+|mu_x|-> = 2.0000 e A
largest permanent dipole, g,+,- = 6.3e-16 e A
moment g to upper state = 1.7e-16 e A
moment pair to upper state = 2.4495 e A
beta_xxx, formula = 2.66667 e^3 A^3/eV^2
beta_xxx, energy derivative = 2.66667 e^3 A^3/eV^2
beta_xxy, energy derivative = -0.00000 e^3 A^3/eV^2
beta_xyy, energy derivative = -2.66667 e^3 A^3/eV^2
beta_yyy, energy derivative = 0.00000 e^3 A^3/eV^2
beta_xxx in atomic units = 13325 a.u.
tensor norm = 5.33333 e^3 A^3/eV^2
largest vector part = 4.4e-16 e^3 A^3/eV^2
largest beta without <+|mu|-> = 8.8e-16 e^3 A^3/eV^2
pair turned 0.0 deg: first-state dipole (2.000, -0.000) e A
  permanent-dipole share of beta_xxx = 1.0000
pair turned 22.5 deg: first-state dipole (1.414, -1.414) e A
  permanent-dipole share of beta_xxx = 0.5000
pair turned 45.0 deg: first-state dipole (-0.000, -2.000) e A
  permanent-dipole share of beta_xxx = 0.0000
permanent-dipole share of beta_xyy, 0 deg = 0.3333
free dipole constants, 3-fold axis = 2
free dipole constants, 4-fold axis = 1
free dipole constants, 5-fold axis = 1
free dipole constants, 6-fold axis = 1
test field = 0.010 V/A
beta F^2/2 = 1.3333e-04 e A
even x-dipole, field along x = 1.3335e-04 e A
even x-dipole, field along y = -1.3334e-04 e A
one arm: excitation energy = 2.8284 eV
one arm: transition moment = 1.4142 e A
one arm: dipole difference = 2.8284 e A
one arm: beta = 4.2426 e^3 A^3/eV^2
octupole/one-arm beta ratio, t = 1.00 eV: 0.6285
octupole/one-arm beta ratio, t = 0.01 eV: 0.7499
success
```
